**Half-acceptance of a centred multilayer mirror**

For a mirror centred at normal incidence, the half-maximum angle is approximately $\theta_{1/2}=\sqrt B$ in radians, where $B$ is the full fractional bandwidth and $\theta$ is measured from the normal in vacuum. The program calculates the reflectance of a 40-period absorbing stack by recursion over its interfaces, with round model indices and a contrast adjusted to the requested bandwidth. For stacks without net refraction, it asserts that the half-maximum angles at $B=3$, 4 and 5 percent agree with $\sqrt B$ within 0.25 degrees, and that the band midpoint follows the cosine and quadratic shifts. It also asserts the constant-index refraction correction, the effect of a 0.5 percent period error, and the dependence of s-polarized reflectance on $\lambda/\cos\theta$ alone when $n^2-1$ is proportional to $\lambda^2$. At $B=4$ percent the estimate is 11.46 degrees, and the stack without net refraction gives 11.31 degrees. The two refracting models give 11.06 and 11.12 degrees for unpolarized light. Ten equal reflections reduce the half-throughput angle to 7.98 degrees in the dispersive model.

## Check in Python

```python
"""
Result under test: a multilayer mirror centred at normal incidence, with
full fractional bandwidth B, has angular half-acceptance about sqrt(B) rad.

Symbols: wavelength and period are in nm; angles are measured from the normal
in vacuum. B is the full width at half maximum divided by the band midpoint.
The reflectance is calculated from the wave equation by interface recursion.
Optical constants are rough round model values for the 13.5 nm regime.
The index contrast is adjusted to obtain the requested bandwidth.
"""
import numpy as np
from scipy.optimize import brentq

WAVELENGTH = 13.5
BANDWIDTH = 0.04
PERIODS = 40
HEAVY_FRACTION = 0.4
LIGHT_INDEX = 0.999
LIGHT_LOSS = 0.002
HEAVY_LOSS = 0.006
WAVE_GRID = WAVELENGTH * np.linspace(0.88, 1.12, 1201)
ANGLE_GRID = np.radians(np.linspace(0.0, 20.0, 2001))


def layer_indices(contrast, refracting):
    """Without net refraction the thickness-averaged real index is one."""
    light = LIGHT_INDEX if refracting else 1 + HEAVY_FRACTION * contrast
    return light - contrast + 1j * HEAVY_LOSS, light + 1j * LIGHT_LOSS


def reflectance(wave, angle, polarization, period, indices, power):
    """Stack reflectance; n^2 - 1 varies as wavelength to the given power."""
    wave, angle = np.broadcast_arrays(wave, angle)
    scale = (wave / WAVELENGTH) ** power
    eps_heavy = 1 + (indices[0] ** 2 - 1) * scale
    eps_light = 1 + (indices[1] ** 2 - 1) * scale
    k = 2 * np.pi / wave
    kz_heavy = k * np.sqrt(eps_heavy - np.sin(angle) ** 2)
    kz_light = k * np.sqrt(eps_light - np.sin(angle) ** 2)
    q_vacuum = k * np.cos(angle)
    if polarization == "s":
        q_heavy, q_light = kz_heavy, kz_light
    else:
        q_heavy, q_light = kz_heavy / eps_heavy, kz_light / eps_light
    heavy_light = (q_heavy - q_light) / (q_heavy + q_light)
    vacuum_light = (q_vacuum - q_light) / (q_vacuum + q_light)
    phase_heavy = np.exp(2j * kz_heavy * HEAVY_FRACTION * period)
    phase_light = np.exp(2j * kz_light * (1 - HEAVY_FRACTION) * period)
    amplitude = heavy_light  # the substrate has the light-layer index
    for number in range(PERIODS):
        amplitude = amplitude * phase_heavy
        amplitude = (amplitude - heavy_light) / (1 - heavy_light * amplitude)
        amplitude = amplitude * phase_light
        upper = vacuum_light if number == PERIODS - 1 else heavy_light
        amplitude = (upper + amplitude) / (1 + upper * amplitude)
    return np.abs(amplitude) ** 2


def unpolarized(wave, angle, stack):
    return 0.5 * (reflectance(wave, angle, "s", *stack)
                  + reflectance(wave, angle, "p", *stack))


def first_crossing(x, y, level):
    below = np.flatnonzero(y < level)
    assert below.size and below[0] > 0, "crossing lies outside the grid"
    i = below[0]
    return x[i - 1] + (level - y[i - 1]) * (x[i] - x[i - 1]) / (y[i] - y[i - 1])


def half_band(values):
    peak = int(np.argmax(values))
    level = values[peak] / 2
    low = first_crossing(WAVE_GRID[peak::-1], values[peak::-1], level)
    high = first_crossing(WAVE_GRID[peak:], values[peak:], level)
    return low, high, values[peak]


def centred_stack(contrast, refracting, power):
    indices = layer_indices(contrast, refracting)
    mean = (HEAVY_FRACTION * indices[0].real
            + (1 - HEAVY_FRACTION) * indices[1].real)
    period = WAVELENGTH / (2 * mean)
    for _ in range(5):
        values = reflectance(WAVE_GRID, 0.0, "s", period, indices, power)
        low, high, _ = half_band(values)
        period *= 2 * WAVELENGTH / (low + high)
    values = reflectance(WAVE_GRID, 0.0, "s", period, indices, power)
    return (period, indices, power), half_band(values), mean


def design(bandwidth, refracting, power):
    def excess(contrast):
        _, band, _ = centred_stack(contrast, refracting, power)
        return (band[1] - band[0]) / WAVELENGTH - bandwidth
    contrast = brentq(excess, 0.01, 0.12, xtol=1e-8)
    stack, band, mean = centred_stack(contrast, refracting, power)
    return stack, band, mean, contrast


def acceptance(stack, peak, polarization=None):
    if polarization is None:
        values = unpolarized(WAVELENGTH, ANGLE_GRID, stack)
    else:
        values = reflectance(WAVELENGTH, ANGLE_GRID, polarization, *stack)
    return np.degrees(first_crossing(ANGLE_GRID, values, peak / 2))


def edge_angle(bandwidth, period_scale=1.0):
    return np.degrees(np.arccos(1 / (period_scale * (1 + bandwidth / 2))))


estimate = np.degrees(np.sqrt(BANDWIDTH))
edge_estimate = edge_angle(BANDWIDTH)
print(f"Working wavelength: {WAVELENGTH:.1f} nm")
print(f"Full fractional bandwidth: {100 * BANDWIDTH:.1f} percent")
print(f"Full bandwidth: {BANDWIDTH * WAVELENGTH:.3f} nm")
print(f"Allowed shift, half bandwidth: {BANDWIDTH * WAVELENGTH / 2:.3f} nm")
print(f"Quadratic estimate: {np.sqrt(BANDWIDTH):.4f} rad")
print(f"Quadratic estimate: {estimate:.2f} degrees")
print(f"Edge formula without expansion: {edge_estimate:.2f} degrees")
print(f"Wrong use of whole bandwidth: {np.degrees(np.sqrt(2*BANDWIDTH)):.2f} degrees")
print(f"Model periods: {PERIODS:d}; heavy-layer fraction: {HEAVY_FRACTION:.2f}")
print(f"Model extinction, heavy and light: {HEAVY_LOSS:.3f}, {LIGHT_LOSS:.3f}")

# The square-root law is tested on stacks with no net refraction.
plain = {}
for width in (0.03, BANDWIDTH, 0.05):
    plain[width] = design(width, False, 0)
    stack, band, mean, contrast = plain[width]
    assert abs((band[1] - band[0]) / WAVELENGTH - width) < 1e-5
    angle = acceptance(stack, band[2])
    assert abs(angle - edge_angle(width)) < 0.15
    assert abs(angle - np.degrees(np.sqrt(width))) < 0.25
    print(f"Stack without net refraction, B={100*width:.0f} percent: "
          f"{angle:.2f} degrees; sqrt(B): {np.degrees(np.sqrt(width)):.2f} degrees")

# The motion of the whole band is tested separately from the acceptance.
plain_stack, plain_band, _, _ = plain[BANDWIDTH]
plain_angle = acceptance(plain_stack, plain_band[2])
for degrees in (4.0, 8.0, 12.0):
    theta = np.radians(degrees)
    low, high, _ = half_band(unpolarized(WAVE_GRID, theta, plain_stack))
    shift = 1 - (low + high) / (2 * WAVELENGTH)
    assert abs(shift - (1 - np.cos(theta))) < 5e-4
    assert abs(shift - theta ** 2 / 2) < 6e-4
    print(f"Band shift at {degrees:.0f} degrees: {100*shift:.3f} percent; "
          f"quadratic: {50*theta**2:.3f} percent")

# Constant-index refraction is sized and compared with its Bragg correction.
stack, band, mean, contrast = design(BANDWIDTH, True, 0)
refracted_angle = acceptance(stack, band[2])
predicted = np.degrees(np.arcsin(mean * np.sin(np.radians(edge_estimate))))
assert abs(refracted_angle - predicted) < 0.15
assert abs(refracted_angle / plain_angle - mean) < 0.008
print(f"Constant-index model, contrast: {contrast:.4f}")
print(f"Constant-index model, mean index: {mean:.4f}")
print(f"Constant-index model, period: {stack[0]:.3f} nm")
print(f"Constant-index model, peak reflectance: {band[2]:.3f}")
print(f"Constant-index refraction formula: {predicted:.2f} degrees")
print(f"Constant-index stack acceptance: {refracted_angle:.2f} degrees")

# With n^2 - 1 proportional to wavelength squared, s reflectance must
# depend only on wavelength divided by the cosine of the angle.
stack, band, mean, contrast = design(BANDWIDTH, True, 2)
test_angles = np.radians(np.linspace(0, 15, 31))
tilted = reflectance(WAVELENGTH, test_angles, "s", *stack)
normal = reflectance(WAVELENGTH / np.cos(test_angles), 0.0, "s", *stack)
scaling_error = np.max(np.abs(tilted - normal))
assert scaling_error < 1e-9
s_angle = acceptance(stack, band[2], "s")
p_angle = acceptance(stack, band[2], "p")
mixed_angle = acceptance(stack, band[2])
assert abs(s_angle - edge_estimate) < 0.01
assert abs(mixed_angle - estimate) < 0.6
print(f"Dispersive model, contrast at working wavelength: {contrast:.4f}")
print(f"Dispersive model, mean index: {mean:.4f}")
print(f"Dispersive model, period: {stack[0]:.3f} nm")
print(f"Dispersive model, peak reflectance: {band[2]:.3f}")
print(f"Largest error of s-polarized scaling: {scaling_error:.1e}")
print(f"Dispersive stack, s polarization: {s_angle:.2f} degrees")
print(f"Dispersive stack, p polarization: {p_angle:.2f} degrees")
print(f"Dispersive stack, unpolarized: {mixed_angle:.2f} degrees")

# Ten identical reflections at one angle narrow the half-maximum acceptance.
values = unpolarized(WAVELENGTH, ANGLE_GRID, stack)
train = (values / values[0]) ** 10
train_angle = np.degrees(first_crossing(ANGLE_GRID, train, 0.5))
assert train_angle < mixed_angle
print(f"Ten equal reflections, half of normal throughput: {train_angle:.2f} degrees")

# A period error moves the band off centre before the mirror is tilted.
for scale in (0.995, 1.005):
    shifted_stack = (plain_stack[0] * scale,) + plain_stack[1:]
    shifted_angle = acceptance(shifted_stack, plain_band[2])
    shifted_formula = edge_angle(BANDWIDTH, scale)
    assert abs(shifted_angle - shifted_formula) < 0.2
    print(f"Period error {100*(scale-1):+.1f} percent: stack "
          f"{shifted_angle:.2f} degrees; formula {shifted_formula:.2f} degrees")

print("checks complete")
```

Running it gives:

```
Working wavelength: 13.5 nm
Full fractional bandwidth: 4.0 percent
Full bandwidth: 0.540 nm
Allowed shift, half bandwidth: 0.270 nm
Quadratic estimate: 0.2000 rad
Quadratic estimate: 11.46 degrees
Edge formula without expansion: 11.36 degrees
Wrong use of whole bandwidth: 16.21 degrees
Model periods: 40; heavy-layer fraction: 0.40
Model extinction, heavy and light: 0.006, 0.002
Stack without net refraction, B=3 percent: 9.81 degrees; sqrt(B): 9.92 degrees
Stack without net refraction, B=4 percent: 11.31 degrees; sqrt(B): 11.46 degrees
Stack without net refraction, B=5 percent: 12.62 degrees; sqrt(B): 12.81 degrees
Band shift at 4 degrees: 0.244 percent; quadratic: 0.244 percent
Band shift at 8 degrees: 0.974 percent; quadratic: 0.975 percent
Band shift at 12 degrees: 2.188 percent; quadratic: 2.193 percent
Constant-index model, contrast: 0.0520
Constant-index model, mean index: 0.9782
Constant-index model, period: 6.889 nm
Constant-index model, peak reflectance: 0.610
Constant-index refraction formula: 11.11 degrees
Constant-index stack acceptance: 11.06 degrees
Dispersive model, contrast at working wavelength: 0.0554
Dispersive model, mean index: 0.9768
Dispersive model, period: 6.894 nm
Dispersive model, peak reflectance: 0.634
Largest error of s-polarized scaling: 1.0e-14
Dispersive stack, s polarization: 11.36 degrees
Dispersive stack, p polarization: 10.89 degrees
Dispersive stack, unpolarized: 11.12 degrees
Ten equal reflections, half of normal throughput: 7.98 degrees
Period error -0.5 percent: stack 9.78 degrees; formula 9.83 degrees
Period error +0.5 percent: stack 12.65 degrees; formula 12.71 degrees
checks complete
```
